The coexistence surface of a multicomponent liquid and a solid: comments on the van der Waals-Storonkin equation, applied to primary Si in Al-Si-Cu

The annotated line, for a liquid of composition x in equilibrium with a solid of composition y at constant pressure p:

Σ_i Σ_j (y_i − x_i) G_ij dx_j = (Σ_k y_k S̄_k − S^s) dT   (★)

Comment 1, on the symbols.
There are n components. Mole fractions sum to 1 in each phase, so x_n and y_n are eliminated. The indices i and j run from 1 to n−1, while k runs from 1 to n. The two sides of (★) therefore have sums of different length.
G(T, p, x_1, …, x_{n−1}) is the Gibbs energy of the liquid per mole of atoms, and S = −∂G/∂T is its molar entropy. Subscripts on G and S denote derivatives with respect to the independent fractions: G_i = ∂G/∂x_i, G_ij = ∂²G/∂x_i∂x_j, S_i = ∂S/∂x_i. The bar marks a partial molar quantity of the liquid. The superscript s marks the solid, whose molar quantities are also per mole of atoms.

Comment 2, on the premises.
Both phases are uniform, share T and p, and have bulk Gibbs energies without interface or shear-stress terms. G is twice continuously differentiable at the liquid states considered. The solid either has a freely variable composition, with G^s differentiable in y, or has a fixed composition. The differentials in (★) connect neighbouring pairs of coexisting phases.

Comment 3, on "S̄_k": partial molar quantities from a molar function.
Let N_k be the mole numbers in the liquid and N their sum. The total Gibbs energy is N G(T, p, N_1/N, …, N_{n−1}/N). Since ∂x_j/∂N_k = (δ_kj − x_j)/N, differentiation with respect to N_k gives

μ_k = G + Σ_j (δ_kj − x_j) G_j.   (1)

For k = n every δ_kj in the sum is zero. The same argument applied to the entropy gives

S̄_k = S + Σ_j (δ_kj − x_j) S_j.   (2)

Multiply (1) and (2) by y_k and sum over all n components. Because Σ_k y_k = 1,

Σ_k y_k μ_k = G + Σ_j (y_j − x_j) G_j,   (3)
Σ_k y_k S̄_k = S + Σ_j (y_j − x_j) S_j.   (4)

The right side of (3) is the tangent plane to G at x, read at the composition y.

Comment 4, on "in equilibrium": how many conditions are there?
For a solid of variable composition, equilibrium requires μ_k^s = μ_k for all n components. Weighting these equalities with y_k and using G^s = Σ_k y_k μ_k^s gives

G^s = G + Σ_i (y_i − x_i) G_i.   (5)

Equation (1) also gives μ_i − μ_n = G_i, and the solid obeys the corresponding relation. Hence

G_i^s = G_i for i = 1, …, n−1.   (6)

For a solid of fixed composition, equilibrium means that transferring a small amount of solid into the liquid leaves the total Gibbs energy unchanged to first order. That is G^s = Σ_k y_k μ_k, which is (5) again. Condition (6) is then absent, and dy_i = 0 takes its place.

Comment 5, on the missing dy_i: the differentiation in full.
At constant p, differentiate (5) between neighbouring coexisting pairs. For a variable solid the left side gives

dG^s = −S^s dT + Σ_i G_i^s dy_i.

The first term on the right gives

dG = −S dT + Σ_i G_i dx_i.

The second term gives

d[Σ_i (y_i − x_i) G_i] = Σ_i G_i dy_i − Σ_i G_i dx_i + Σ_i (y_i − x_i) dG_i.

The terms in G_i dx_i cancel. By (6), Σ_i G_i^s dy_i on the left cancels Σ_i G_i dy_i on the right. For a fixed solid, dG^s = −S^s dT and every dy_i is zero, so the same terms remain:

−S^s dT = −S dT + Σ_i (y_i − x_i) dG_i.   (7)

The equality of mixed derivatives gives ∂G_i/∂T = −S_i, and therefore

dG_i = −S_i dT + Σ_j G_ij dx_j.

Insert this into (7) and collect the terms in dT:

Σ_i Σ_j (y_i − x_i) G_ij dx_j = [S + Σ_i (y_i − x_i) S_i − S^s] dT.

By (4), the bracket is Σ_k y_k S̄_k − S^s. This proves (★) for both kinds of solid.

Comment 6, on the bracket: which entropy difference is it?
Write Δ = Σ_k y_k S̄_k − S^s. This is the entropy change per mole of atoms when a small amount of solid dissolves in liquid of composition x. By (4), it differs from S − S^s by Σ_i (y_i − x_i) S_i. Since μ_k = H̄_k − T S̄_k and Σ_k y_k μ_k = G^s, it also follows that

T Δ = Σ_k y_k H̄_k − H^s.

The right side is the enthalpy of that dissolution.

Comment 7, on the eliminated component: does its choice matter?
At fixed T and p, Σ_j G_ij dx_j is the change of μ_i − μ_n. The left side of (★) is therefore Σ_i (y_i − x_i)(dμ_i − dμ_n). Since Σ_i (y_i − x_i) = −(y_n − x_n), this equals Σ_k (y_k − x_k) dμ_k. The Gibbs-Duhem relation Σ_k x_k dμ_k = 0, valid at fixed T and p, reduces it to

Σ_k y_k (dμ_k)_{T,p}.

This form treats all components alike, so the choice does not matter. For a pure solid it is the change of one chemical potential.

Comment 8, on "surface": when is T a function of x?
For a fixed solid, (5) is one equation for T at given x. The T-derivative of its right side minus its left side is −Δ. If Δ ≠ 0, the implicit function theorem gives a differentiable T(x) locally.
For a variable solid, (5) and (6) are n equations for the n unknowns T and y_i. Let G^s also be twice continuously differentiable. The derivative of (5) with respect to y_i vanishes because of (6), so the Jacobian matrix is block triangular. Apart from sign, its determinant is Δ det(G_ij^s). If this is nonzero, T(x) and y(x) exist locally and are differentiable.

Comment 9, on isotherms: conjugate directions.
Let t_i = y_i − x_i be the tie-line vector from liquid to solid. Along a liquidus isotherm dT = 0, and (★) becomes

Σ_i Σ_j t_i G_ij dx_j = 0.   (8)

The tie line and the isotherm are conjugate with respect to the Hessian of the liquid Gibbs energy. In a ternary, (8) fixes one direction dx_2/dx_1 whenever the row Σ_i t_i G_ij is not zero.
Now let the Hessian be positive definite, and let the liquid composition move towards the solid by dx_j = t_j dλ with dλ > 0. Then (★) reads

(Σ_i Σ_j t_i G_ij t_j) dλ = Δ dT.

For t ≠ 0 the factor in parentheses is positive. With Δ > 0, T therefore rises towards the solid composition, and the tie line cannot be tangent to the isotherm.

Comment 10, on stationary temperatures: the generalised Gibbs-Konovalov rule.
Take a point where the G_ij are finite and Δ ≠ 0. If y = x, the left side of (★) vanishes for every dx, so T is stationary in every direction.
Conversely, let T be stationary in every direction. Then Σ_i t_i G_ij = 0 for each j. If the Hessian is nonsingular, t = 0 and the compositions are equal.
Stationarity along one chosen section is a weaker statement. It requires (8) for the direction of that section, which can hold with t ≠ 0. A temperature maximum on a vertical section therefore does not by itself prove equal compositions.

Comment 11, on primary Si: the equation for a pure solid.
Take the solid as pure Si and choose x_Al and x_Cu as independent fractions, with x_Si = 1 − x_Al − x_Cu. Then t = (−x_Al, −x_Cu). Define

h_Al = x_Al G_AlAl + x_Cu G_AlCu,
h_Cu = x_Al G_AlCu + x_Cu G_CuCu.

Equation (★) becomes

−h_Al dx_Al − h_Cu dx_Cu = Δ dT, with Δ = S̄_Si − S^s.   (9)

Hence ∂T/∂x_Al = −h_Al/Δ and ∂T/∂x_Cu = −h_Cu/Δ. For h_Cu ≠ 0, the isotherm has the slope dx_Cu/dx_Al = −h_Al/h_Cu.

Comment 12, on the Hessian: a liquid model in which it can be written out.
Let the model liquid be a regular solution with constants a, b and c independent of temperature:

G = Σ_k x_k μ_k° + RT Σ_k x_k ln x_k − a x_Al x_Si − b x_Cu x_Si − c x_Al x_Cu.

Here μ_k° belongs to pure liquid k. Because ∂x_Si/∂x_Al = ∂x_Si/∂x_Cu = −1, two differentiations give

G_AlAl = RT (1/x_Al + 1/x_Si) + 2a,
G_CuCu = RT (1/x_Cu + 1/x_Si) + 2b,
G_AlCu = RT/x_Si + a + b − c.

Insert these into the definitions of h_Al and h_Cu, and use 1 + (x_Al + x_Cu)/x_Si = 1/x_Si:

h_Al = RT/x_Si + 2a x_Al + (a + b − c) x_Cu,
h_Cu = RT/x_Si + 2b x_Cu + (a + b − c) x_Al.   (10)

For a = b = c = 0 the two are equal, and the isotherms are lines of constant x_Si. In an equilateral composition triangle such a line is parallel to the Al-Cu side, while the tie line passes through the Si corner. The two are perpendicular if and only if x_Al = x_Cu. Conjugate is thus not the same as perpendicular.

Comment 13, on T and Δ in the model.
Equation (1) for Si reads μ_Si = G − x_Al G_Al − x_Cu G_Cu. With the model G it becomes

μ_Si = μ_Si° + RT ln x_Si + E,
E = c x_Al x_Cu − (x_Al + x_Cu)(a x_Al + b x_Cu).

Let pure Si melt at T_m with an entropy of fusion s_m independent of temperature, so that μ_Si° − G^s = s_m (T_m − T). Equilibrium, μ_Si = G^s, then requires

s_m (T_m − T) + RT ln x_Si + E = 0,

and hence

T = (s_m T_m + E)/(s_m − R ln x_Si).   (11)

Since Δ = −∂(μ_Si − G^s)/∂T at fixed composition,

Δ = s_m − R ln x_Si.   (12)

With s_m > 0 and x_Si ≤ 1, Δ is positive.

Comment 14, on the Si corner: equal compositions with a sloping surface.
As x_Al and x_Cu tend to zero, the liquid composition approaches that of the solid and t tends to zero. Yet T is not stationary there. Equation (10) gives h_Al → RT_m and h_Cu → RT_m, while (12) gives Δ → s_m. Both slopes tend to −RT_m/s_m. The reason is that G_AlAl and G_CuCu contain RT/x_Al and RT/x_Cu, which diverge as t vanishes, so that the product stays finite. The premise of finite G_ij in Comment 10 excludes this corner.

Comment 15, a numerical illustration on the primary Si surface.
Take a liquid with x_Al = 0.5 and x_Cu = 0.1, so that x_Si = 0.400. The model parameters are assumed: T_m = 1700 K, s_m = 30 J/(mol K), a = 10 kJ/mol, b = 40 kJ/mol and c = 60 kJ/mol. Pure Si is the one solid considered.

Equation (11) gives T = 1292 K, and (12) gives Δ = 37.6 J/(mol K). The Hessian entries are

G_AlAl = 68.3 kJ/mol,
G_CuCu = 214 kJ/mol,
G_AlCu = 16.9 kJ/mol.

G_AlAl and the determinant of the Hessian are positive, so the Hessian is positive definite at this composition. The tie-line combinations are h_Al = 35.9 kJ/mol and h_Cu = 29.9 kJ/mol. From (9), per unit of mole fraction,

∂T/∂x_Al = −953 K,
∂T/∂x_Cu = −794 K.

Each derivative is taken with the other independent fraction fixed, so Si is the component replaced. The isotherm through this point has the slope

dx_Cu/dx_Al = −h_Al/h_Cu = −1.20.

Along it, dx_Si/dx_Cu = h_Cu/h_Al − 1 = −0.167. In this model, the liquid in equilibrium with solid Si at this fixed temperature therefore loses Si as its Cu fraction increases from the chosen composition.